# Conservation laws of time-dependent Hartree-Fock theory: verification in Python

```python
"""Conservation laws of time-dependent Hartree-Fock (TDHF), tested on LiH.

Result under test: orbitals obeying i dC/dt = F C, F = h + 2J[P] - K[P],
stay orthonormal, P = C C^dagger stays idempotent, and the Hartree-Fock
energy obeys dE/dt = -mu * d(field)/dt, so it is constant in a static field.
Symbols: C occupied orbitals (columns) in a real orthonormal basis,
P density matrix of one spin, h one-electron matrix, J Coulomb, K exchange,
z position matrix, mu dipole moment along z. Hartree atomic units.
The Runge-Kutta integrator used here does not enforce any of these laws.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.linalg import expm
from pyscf import gto, scf
from pyscf.fci import cistring, direct_spin1

FS = physical_constants["atomic unit of time"][0] * 1e15
EV = physical_constants["Hartree energy in eV"][0]

# ---------- molecule and integrals in an orthonormal basis ----------
bond = 3.0
mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, bond)]], unit="Bohr",
            basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
X = (s_vec / np.sqrt(s_val)) @ s_vec.T
X_inv = (s_vec * np.sqrt(s_val)) @ s_vec.T
n = mol.nao
n_occ = mol.nelectron // 2
h = X @ mf.get_hcore() @ X
z = X @ mol.intor("int1e_r")[2] @ X
eri = np.einsum("pqrs,pa,qb,rc,sd->abcd", mol.intor("int2e"), X, X, X, X,
                optimize=True)
J_map = eri.reshape(n * n, n * n)
K_map = np.einsum("prsq->pqrs", eri).reshape(n * n, n * n)
e_nuc = mol.energy_nuc()
nuc_dipole = float(mol.atom_charges() @ mol.atom_coords()[:, 2])
C_all = (X_inv @ mf.mo_coeff).astype(complex)
C_start = C_all[:, :n_occ].copy()


def rk4(rhs, y, dt, t_end):
    steps = int(round(t_end / dt))
    history = np.empty((steps + 1,) + y.shape, complex)
    history[0] = y
    for k in range(steps):
        t = k * dt
        k1 = rhs(t, y)
        k2 = rhs(t + dt / 2, y + dt / 2 * k1)
        k3 = rhs(t + dt / 2, y + dt / 2 * k2)
        k4 = rhs(t + dt, y + dt * k3)
        y = y + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        history[k + 1] = y
    return history


def fock_builder(field, exchange=1.0):
    G = (2 * J_map - exchange * K_map).astype(complex)
    return lambda t, P: h + field(t) * z + (G @ P.ravel()).reshape(n, n)


def run_orbitals(field, dt, exchange=1.0, frozen_P=None, absorber=None):
    fock = fock_builder(field, exchange)

    def rhs(t, C):
        P = C @ C.conj().T if frozen_P is None else frozen_P
        F = fock(t, P)
        if absorber is not None:
            F = F - 1j * absorber
        return -1j * (F @ C)
    return rk4(rhs, C_start, dt, t_end)


def densities(C_hist):
    return C_hist @ C_hist.conj().transpose(0, 2, 1)


def energy_parts(P_hist, field_values):
    """One-electron, Coulomb, exchange and total energy along a trajectory."""
    flat = P_hist.reshape(len(P_hist), -1)
    one = 2 * (flat @ h.ravel()).real
    one = one + 2 * field_values * (flat @ z.ravel()).real
    coulomb = 2 * np.sum(flat.conj() * (flat @ J_map.T), axis=1).real
    exch = -np.sum(flat.conj() * (flat @ K_map.T), axis=1).real
    total = one + coulomb + exch + e_nuc - field_values * nuc_dipole
    return one, coulomb, exch, total


def dipole(P_hist):
    return nuc_dipole - 2 * np.einsum("pq,tqp->t", z, P_hist).real


def overlap_error(C_hist):
    S = C_hist.conj().transpose(0, 2, 1) @ C_hist
    return np.abs(S - np.eye(n_occ)).max()


def idempotency_error(P_hist):
    return np.abs(P_hist @ P_hist - P_hist).max()


def drift(values):
    return np.abs(values - values[0]).max()


occupations = np.array(cistring.gen_occslst(range(n), n_occ))


def determinant_energy(C, field_value):
    """<Phi|H|Phi> from the Slater determinant expanded in all determinants."""
    minors = np.array([np.linalg.det(C[list(occ)]) for occ in occupations])
    vec = np.outer(minors, minors)
    h1 = h + field_value * z
    value = sum(direct_spin1.energy(h1, eri, np.ascontiguousarray(part), n,
                                    (n_occ, n_occ))
                for part in (vec.real, vec.imag))
    return value + e_nuc - field_value * nuc_dipole


# ---------- static field, switched on suddenly at t = 0 ----------
t_end, dt_fine, dt_coarse = 40.0, 0.005, 0.01
f0 = 0.01


def static(t):
    return f0


C_fine = run_orbitals(static, dt_fine)
P_fine = densities(C_fine)
one, coulomb, exch, total = energy_parts(P_fine, f0)
mu = dipole(P_fine)
C_coarse = run_orbitals(static, dt_coarse)
P_coarse = densities(C_coarse)
total_coarse = energy_parts(P_coarse, f0)[3]
err_fine = (overlap_error(C_fine), idempotency_error(P_fine), drift(total))
err_coarse = (overlap_error(C_coarse), idempotency_error(P_coarse),
              drift(total_coarse))
e_ground = energy_parts(P_fine[:1], 0.0)[3][0]
assert abs(e_ground - mf.e_tot) < 1e-8
assert max(err_fine) < 1e-7
# the drifts belong to the integrator: they must fall steeply with the step
assert all(c > 8 * f for c, f in zip(err_coarse, err_fine))
fock_sum = one + 2 * (coulomb + exch)
assert drift(mu) > 1e-2 and drift(exch) > 1e-4 and drift(fock_sum) > 1e-4

# ---------- energy and its derivative from the many-electron definition ----
mid = len(C_fine) // 2
det_gap = max(abs(determinant_energy(C_fine[k], f0) - total[k])
              for k in (0, mid, -1))
assert det_gap < 1e-7
rng = np.random.default_rng(1)
A = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
A = (A + A.conj().T) / (2 * n)
eps = 1e-4
slope_numeric = (determinant_energy(expm(1j * eps * A) @ C_fine[mid], f0)
                 - determinant_energy(expm(-1j * eps * A) @ C_fine[mid], f0)
                 ) / (2 * eps)
P_mid = P_fine[mid]
F_mid = fock_builder(static)(0.0, P_mid)
dP = 1j * (A @ P_mid - P_mid @ A)
slope_formula = 2 * np.trace(F_mid @ dP).real
assert abs(slope_numeric - slope_formula) < 1e-6
assert abs(slope_formula) > 1e-3
J_mid = (J_map @ P_mid.ravel()).reshape(n, n)
K_mid = (K_map @ P_mid.ravel()).reshape(n, n)
hermiticity = np.abs(F_mid - F_mid.conj().T).max()
assert hermiticity < 1e-12
assert np.abs(J_mid.imag).max() < 1e-12 < 1e-6 < np.abs(K_mid.imag).max()

# ---------- pulse: energy gain equals the work done by the field ----------
pulse_peak, pulse_length, omega = 0.02, 30.0, 0.15


def pulse(t):
    envelope = np.sin(np.pi * t / pulse_length) ** 2
    return np.where(t < pulse_length,
                    pulse_peak * envelope * np.sin(omega * t), 0.0)


def pulse_rate(t):
    a = np.pi / pulse_length
    rate = (a * np.sin(2 * a * t) * np.sin(omega * t)
            + omega * np.sin(a * t) ** 2 * np.cos(omega * t))
    return np.where(t < pulse_length, pulse_peak * rate, 0.0)


P_pulse = densities(run_orbitals(pulse, dt_fine))
times = np.arange(len(P_pulse)) * dt_fine
e_pulse = energy_parts(P_pulse, pulse(times))[3]
gain = e_pulse[-1] - e_pulse[0]
work = simpson(-dipole(P_pulse) * pulse_rate(times), dx=dt_fine)
after = e_pulse[int(round(pulse_length / dt_fine)):]
assert abs(gain - work) < 1e-7 and gain > 1e-5
assert drift(after) < 1e-7

# ---------- controls: remove one ingredient at a time ----------
C_frozen = run_orbitals(static, dt_coarse, frozen_P=P_fine[0])
frozen_overlap = overlap_error(C_frozen)
frozen_drift = drift(energy_parts(densities(C_frozen), f0)[3])
assert frozen_overlap < 1e-6 and frozen_drift > 1e-5

C_half = run_orbitals(static, dt_coarse, exchange=0.5)
_, _, exch_half, total_half = energy_parts(densities(C_half), f0)
mismatch_drift = drift(total_half)
matched_drift = drift(total_half - 0.5 * exch_half)
assert matched_drift < 1e-6 and mismatch_drift > 1e-4
assert overlap_error(C_half) < 1e-6

w0 = 0.001
W = w0 * z @ z
P_abs = densities(run_orbitals(static, dt_coarse, absorber=W))
electrons = 2 * np.einsum("tpp->t", P_abs).real
lost = electrons[0] - electrons[-1]
lost_formula = simpson(4 * np.einsum("pq,tqp->t", W, P_abs).real, dx=dt_coarse)
assert abs(lost - lost_formula) < 1e-6 and lost > 1e-3

# ---------- density-matrix equation, pure and fractional starts ----------
fock_static = fock_builder(static)


def commutator_rhs(t, P):
    F = fock_static(t, P)
    return -1j * (F @ P - P @ F)


P_direct = rk4(commutator_rhs, P_fine[0], dt_coarse, t_end)
route_gap = np.abs(P_direct[-1] - P_fine[-1]).max()
assert route_gap < 1e-5
frac = np.zeros(n)
frac[:3] = 1.0, 0.8, 0.2
P_frac = rk4(commutator_rhs, (C_all * frac) @ C_all.conj().T, dt_coarse, t_end)
D_norm = np.linalg.norm(P_frac @ P_frac - P_frac, axis=(1, 2))
frac_energy_drift = drift(energy_parts(P_frac, f0)[3])
assert D_norm[0] > 0.1 and drift(D_norm) < 1e-6 and frac_energy_drift < 1e-6
assert np.abs(P_frac[-1] - P_frac[0]).max() > 1e-3

# ---------- printed results ----------
print(f"LiH, RHF/6-31G: bond {bond:.1f} bohr, {n} basis functions, "
      f"{mol.nelectron} electrons")
print(f"ground-state energy without field: {e_ground:.6f} hartree")
print(f"nuclear repulsion energy: {e_nuc:.6f} hartree")
print(f"static field: {f0:.3f} a.u.; nuclear dipole: {nuc_dipole:.3f} a.u.")
print(f"nuclear-field coupling energy: {-f0 * nuc_dipole:.6f} hartree")
print(f"duration: {t_end:.1f} a.u. of time = {t_end * FS:.4f} fs")
print("Static-field run (time and dipole in a.u., energies in hartree)")
print("time  dipole   one-electron  Coulomb   exchange   total")
for t in (0, 10, 20, 30, 40):
    k = int(round(t / dt_fine))
    print(f"{t:4d} {mu[k]:8.4f} {one[k]:12.6f} {coulomb[k]:10.6f} "
          f"{exch[k]:10.6f} {total[k]:11.7f}")
print("sum of orbital expectation values of F, lowest and highest: "
      f"{fock_sum.min():.6f}, {fock_sum.max():.6f} hartree")
print("Largest errors: overlap, idempotency (no unit), energy (hartree)")
print(f"time step {dt_coarse:.3f} a.u.: " + ", ".join(
    f"{e:.1e}" for e in err_coarse))
print(f"time step {dt_fine:.3f} a.u.: " + ", ".join(
    f"{e:.1e}" for e in err_fine))
print("Checks at the middle of the run")
print(f"energy formula minus determinant expectation value, largest of 3 "
      f"times: {det_gap:.1e} hartree")
print(f"energy slope under a random rotation, numerical: "
      f"{slope_numeric:.7f} hartree")
print(f"energy slope from 2 Tr(F dP): {slope_formula:.7f} hartree")
print(f"largest element of F - F^dagger: {hermiticity:.1e} hartree")
print(f"largest imaginary element of J: {np.abs(J_mid.imag).max():.1e} hartree")
print(f"largest imaginary element of K: {np.abs(K_mid.imag).max():.1e} hartree")
print(f"Pulse: amplitude {pulse_peak:.3f} a.u., length {pulse_length:.1f} a.u.,"
      f" frequency {omega:.3f} a.u.")
print(f"energy gained: {gain:.7f} hartree = {gain * EV:.5f} eV")
print(f"time integral of -mu dfield/dt: {work:.7f} hartree")
print(f"energy drift after the pulse: {drift(after):.1e} hartree")
print(f"Controls, time step {dt_coarse:.3f} a.u.")
print(f"frozen F: overlap error {frozen_overlap:.1e}, energy change "
      f"{frozen_drift:.2e} hartree")
print(f"half exchange in F only: energy change {mismatch_drift:.2e} hartree")
print(f"half exchange in F and E: energy change {matched_drift:.1e} hartree")
print(f"absorber W = {w0:.3f} (matrix of z)^2 (a.u.): electrons lost {lost:.6f}, "
      f"from 4 Tr(WP): {lost_formula:.6f}")
print(f"orbital and density-matrix routes, largest difference in P: "
      f"{route_gap:.1e}")
print(f"fractional start, occupations per spin: {frac[0]:.1f}, {frac[1]:.1f}, "
      f"{frac[2]:.1f}")
print(f"norm of P^2 - P at start and end: {D_norm[0]:.6f}, {D_norm[-1]:.6f}")
print(f"energy drift of the fractional run: {frac_energy_drift:.1e} hartree")
print("every check passed")
```

Running it gives:

```
LiH, RHF/6-31G: bond 3.0 bohr, 11 basis functions, 4 electrons
ground-state energy without field: -7.979178 hartree
nuclear repulsion energy: 1.000000 hartree
static field: 0.010 a.u.; nuclear dipole: 3.000 a.u.
nuclear-field coupling energy: -0.030000 hartree
duration: 40.0 a.u. of time = 0.9676 fs
Static-field run (time and dipole in a.u., energies in hartree)
time  dipole   one-electron  Coulomb   exchange   total
   0  -2.3264   -12.397301   5.614108  -2.142721  -7.9559140
  10  -2.1292   -12.407231   5.617601  -2.136285  -7.9559140
  20  -1.9629   -12.397819   5.597153  -2.125249  -7.9559140
  30  -2.0244   -12.392491   5.597269  -2.130692  -7.9559140
  40  -2.1062   -12.395437   5.602177  -2.132654  -7.9559140
sum of orbital expectation values of F, lowest and highest: -5.461578, -5.439656 hartree
Largest errors: overlap, idempotency (no unit), energy (hartree)
time step 0.010 a.u.: 3.6e-09, 3.7e-09, 1.7e-08
time step 0.005 a.u.: 1.1e-10, 1.2e-10, 5.1e-10
Checks at the middle of the run
energy formula minus determinant expectation value, largest of 3 times: 6.4e-10 hartree
energy slope under a random rotation, numerical: -0.0022561 hartree
energy slope from 2 Tr(F dP): -0.0022561 hartree
largest element of F - F^dagger: 9.7e-16 hartree
largest imaginary element of J: 4.7e-18 hartree
largest imaginary element of K: 4.8e-03 hartree
Pulse: amplitude 0.020 a.u., length 30.0 a.u., frequency 0.150 a.u.
energy gained: 0.0036826 hartree = 0.10021 eV
time integral of -mu dfield/dt: 0.0036826 hartree
energy drift after the pulse: 1.7e-10 hartree
Controls, time step 0.010 a.u.
frozen F: overlap error 1.2e-08, energy change 7.47e-04 hartree
half exchange in F only: energy change 9.30e-02 hartree
half exchange in F and E: energy change 7.7e-09 hartree
absorber W = 0.001 (matrix of z)^2 (a.u.): electrons lost 0.988732, from 4 Tr(WP): 0.988732
orbital and density-matrix routes, largest difference in P: 1.4e-10
fractional start, occupations per spin: 1.0, 0.8, 0.2
norm of P^2 - P at start and end: 0.226274, 0.226274
energy drift of the fractional run: 9.6e-14 hartree
every check passed
```
